# Nonretarded Lifshitz Energy of Two Half-Spaces by Two Routes: verification in Python

```python
# Result under test: the nonretarded RPA interaction energy per area of two
# half-spaces across a vacuum gap d is
#     E/S = -A / (12 pi d^2),
#     A = (3 hbar / 4 pi) * integral_0^inf du Li3(g1 g2),
#     g = (eps - 1) / (eps + 1), eps taken at imaginary frequency i u.
# A is the Hamaker constant, q the in-plane wavevector, chi0 the noninteracting
# and chi the RPA density response, v the Coulomb interaction.
# Model: eps(iu) = 1 + wp^2 / (w0^2 + u^2); a body is the pair (w0, wp).
# Frequencies are stored as hbar*omega in eV, lengths in nm.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gammaln


def epsilon(body, u):
    w0, wp = body
    return 1 + wp**2 / (w0**2 + u**2)


def surface_response(body, u):
    # Written without the division wp^2/u^2, so that u -> 0 is safe for a metal.
    w0, wp = body
    return 0.5 * wp**2 / (w0**2 + 0.5 * wp**2 + u**2)


def li3(x):
    return float(mp.re(mp.polylog(3, x)))


def hamaker(body1, body2):
    scale = 10.0

    def integrand(x):
        u = scale * x
        return li3(surface_response(body1, u) * surface_response(body2, u))

    value = quad(integrand, 0, np.inf, epsabs=0, epsrel=1e-9, limit=200)[0]
    return 3 * scale * value / (4 * np.pi)


# ---- Explicit response matrices, with lengths in units of 1/q ----
def chi0_matrix(eps, intervals, h):
    # e^2 chi0 phi = div[(eps-1)/(4 pi) grad phi], linear elements in z.
    alpha = (eps - 1) / (4 * np.pi)
    size = intervals + 1
    stiffness = np.zeros((size, size))
    for i in range(intervals):
        stiffness[i, i] += alpha * (1 / h + h / 2)
        stiffness[i + 1, i + 1] += alpha * (1 / h + h / 2)
        stiffness[i, i + 1] -= alpha / h
        stiffness[i + 1, i] -= alpha / h
    return -stiffness


def coulomb_matrix(z):
    return 2 * np.pi * np.exp(-np.abs(z[:, None] - z[None, :]))


def log_det(chi0, v):
    sign, value = np.linalg.slogdet(np.eye(len(v)) - chi0 @ v)
    assert sign > 0
    return value


def two_slabs(eps1, eps2, gap, intervals, thickness=6.0):
    h = thickness / intervals
    z1 = np.linspace(-thickness, 0, intervals + 1)
    z2 = np.linspace(gap, gap + thickness, intervals + 1)
    c1 = chi0_matrix(eps1, intervals, h)
    c2 = chi0_matrix(eps2, intervals, h)
    zero = np.zeros_like(c1)
    chi0 = np.block([[c1, zero], [zero, c2]])
    return z1, z2, c1, c2, chi0, coulomb_matrix(np.concatenate([z1, z2]))


metal = (0.0, 10.0)
insulator = (10.0, 20.0)

# Coupling-strength integral against the logarithm and linear trace.
_, _, _, _, chi0, v = two_slabs(5.0, 3.0, 0.5, 40)
product = chi0 @ v
nodes, weights = np.polynomial.legendre.leggauss(24)
coupling_integral = 0.0
for node, weight in zip(nodes, weights):
    lam = 0.5 * (node + 1)
    chi_lam = np.linalg.solve(np.eye(len(v)) - lam * product, chi0)
    coupling_integral -= 0.5 * weight * np.trace(v @ (chi_lam - chi0))
log_form = log_det(chi0, v) + np.trace(product)
assert abs(coupling_integral / log_form - 1) < 1e-8

# Surface response and interbody log-determinant from explicit matrices.
# Tolerance 1e-3 allows for the grid step 0.02/q and slab thickness 6/q.
matrix_rows = []
for u, gap in ((5.0, 0.5), (15.0, 0.3)):
    eps1, eps2 = epsilon(metal, u), epsilon(insulator, u)
    z1, z2, c1, c2, chi0, v = two_slabs(eps1, eps2, gap, 300)
    v1, v2 = coulomb_matrix(z1), coulomb_matrix(z2)
    chi1 = np.linalg.solve(np.eye(len(z1)) - c1 @ v1, c1)
    wave = np.exp(z1)
    g_matrix = -2 * np.pi * wave @ chi1 @ wave
    g1, g2 = (eps1 - 1) / (eps1 + 1), (eps2 - 1) / (eps2 + 1)
    assert abs(g_matrix / g1 - 1) < 1e-3
    numeric = log_det(chi0, v) - log_det(c1, v1) - log_det(c2, v2)
    formula = np.log(1 - g1 * g2 * np.exp(-2 * gap))
    assert abs(numeric / formula - 1) < 1e-3
    matrix_rows.append((u, gap, g_matrix, g1, numeric, formula))


# ---- Zero-point energy of coupled surface-charge oscillations ----
def mode_energy(body1, body2, d):
    a1, a2 = 0.5 * body1[1]**2, 0.5 * body2[1]**2
    s1, s2 = body1[0]**2 + a1, body2[0]**2 + a2

    def integrand(x):
        c = np.sqrt(a1 * a2) * np.exp(-x)
        squares = np.linalg.eigvalsh(np.array([[s1, c], [c, s2]]))
        modes = np.sqrt(np.maximum(squares, 0))
        return x * 0.5 * (modes.sum() - np.sqrt(s1) - np.sqrt(s2))

    value = quad(integrand, 0, 18, epsabs=1e-10, epsrel=1e-9, limit=200)[0]
    return value / (2 * np.pi * d**2)


gap_nm = 1.0
pairs = {
    "metal-metal": (metal, metal),
    "insulator-insulator": (insulator, insulator),
    "metal-insulator": (metal, insulator),
}
A = {name: hamaker(*bodies) for name, bodies in pairs.items()}
mode_A = {}
for name, bodies in pairs.items():
    mode_A[name] = -12 * np.pi * gap_nm**2 * mode_energy(*bodies, gap_nm)
    assert abs(mode_A[name] / A[name] - 1) < 1e-6

# Distance law and stress from direct integration of the log over q and u.
def log_energy(body1, body2, d):
    # Gauss-Legendre on mapped variables; u = 10 t/(1-t), q = s/(1-s) per nm.
    x, w = np.polynomial.legendre.leggauss(160)
    t, wt = 0.5 * (x + 1), 0.5 * w
    u, wu = 10 * t / (1 - t), 10 * wt / (1 - t)**2
    q, wq = t / (1 - t), wt / (1 - t)**2
    r = surface_response(body1, u) * surface_response(body2, u)
    logs = np.log1p(-r[:, None] * np.exp(-2 * q[None, :] * d))
    return (wu @ logs @ (wq * q)) / (2 * np.pi)**2


for name, bodies in pairs.items():
    for d in (0.7, 1.0, 1.6):
        expected = -A[name] / (12 * np.pi * d**2)
        assert abs(log_energy(*bodies, d) / expected - 1) < 1e-5
    step = 0.01
    stress = -(log_energy(*bodies, gap_nm + step)
               - log_energy(*bodies, gap_nm - step)) / (2 * step)
    expected = -A[name] / (6 * np.pi * gap_nm**3)
    # The central difference has relative error 2 (step/d)^2 = 2e-4.
    assert abs(stress / expected - 1) < 5e-4


# ---- Series for equal one-oscillator bodies ----
def series_terms(body, count=3000):
    ws = np.sqrt(body[0]**2 + 0.5 * body[1]**2)
    g_static = 0.5 * body[1]**2 / ws**2
    n = np.arange(1, count + 1)
    integral = 0.5 * np.sqrt(np.pi) * np.exp(gammaln(2 * n - 0.5)
                                             - gammaln(2 * n))
    return 3 * ws / (4 * np.pi) * g_static**(2 * n) / n**3 * integral


series_metal = series_terms(metal)
series_insulator = series_terms(insulator)
assert abs(series_metal.sum() / A["metal-metal"] - 1) < 1e-7
assert abs(series_insulator.sum() / A["insulator-insulator"] - 1) < 1e-7
for body, terms in ((metal, series_metal), (insulator, series_insulator)):
    ws = np.sqrt(body[0]**2 + 0.5 * body[1]**2)
    leading = 3 / 16 * ws * surface_response(body, 0)**2
    assert abs(leading / terms[0] - 1) < 1e-10

geometric_mean = np.sqrt(A["metal-metal"] * A["insulator-insulator"])
assert A["metal-insulator"] <= geometric_mean

# ---- Dilute limit: dipole oscillators and summed pair attraction ----
w0 = 10.0
x = 0.01  # static polarizability divided by distance cubed
pair_shift = sum(0.5 * w0 * (np.sqrt(1 + k * x) + np.sqrt(1 - k * x) - 2)
                 for k in (1, 1, 2))
c6_reduced = -pair_shift / x**2  # C6 / alpha0^2, in eV
c6_integral = 3 / np.pi * w0 * quad(lambda y: 1 / (1 + y*y)**2, 0, np.inf)[0]
assert abs(c6_reduced / c6_integral - 1) < 5e-4
pair_sum = (quad(lambda s: (s - 1) / s**4, 1, np.inf)[0]
            * quad(lambda t: 2 * np.pi * t / (1 + t*t)**3, 0, np.inf)[0])
assert abs(pair_sum / (np.pi / 12) - 1) < 1e-7
n_alpha = 1e-4
dilute = (w0, w0 * np.sqrt(4 * np.pi * n_alpha))
A_dilute = hamaker(dilute, dilute)
A_pairwise = 12 * np.pi * pair_sum * n_alpha**2 * c6_reduced
dilute_ratio = A_dilute / A_pairwise
# The ratio falls short of 1 by about 1.0e-3: (3/2) 2 pi n alpha0 = 9.4e-4 from
# the raised resonance in g, and about 1e-4 from the finite x in c6_reduced.
assert abs(dilute_ratio - 1) < 2e-3

linear_A = 3 / (4 * np.pi) * 10 * quad(
    lambda y: ((epsilon(insulator, 10 * y) - 1) / 2)**2, 0, np.inf)[0]

# ---- Numbers for the worked example ----
print(f"Metal: hbar w0 = {metal[0]:.1f} eV, hbar wp = {metal[1]:.1f} eV")
print(f"Insulator: hbar w0 = {insulator[0]:.1f} eV, "
      f"hbar wp = {insulator[1]:.1f} eV")
print(f"Insulator static eps = {epsilon(insulator, 0):.4f} (no unit)")
print(f"Insulator static g = {surface_response(insulator, 0):.6f} (no unit)")
print(f"Gap d = {gap_nm:.1f} nm")
hbar_c = const.hbar * const.c / const.e * 1e9
for name, body in (("metal", metal), ("insulator", insulator)):
    ws = np.sqrt(body[0]**2 + 0.5 * body[1]**2)
    print(f"{name}: hbar ws = {ws:.5f} eV, c/ws = {hbar_c / ws:.2f} nm")
omega_p = metal[1] * const.e / const.hbar
density = const.epsilon_0 * const.m_e * omega_p**2 / const.e**2
v_fermi = const.hbar * (3 * np.pi**2 * density)**(1 / 3) / const.m_e
print(f"Metal, free electrons: vF/wp = {v_fermi / omega_p * 1e9:.4f} nm")
u = 10.0
g1, g2 = surface_response(metal, u), surface_response(insulator, u)
print(f"Sample frequency hbar u = {u:.1f} eV")
print(f"  eps metal, insulator = {epsilon(metal, u):.5f}, "
      f"{epsilon(insulator, u):.5f} (no unit)")
print(f"  g metal, insulator = {g1:.6f}, {g2:.6f} (no unit)")
print(f"  g1 g2 = {g1 * g2:.6f}, Li3(g1 g2) = {li3(g1 * g2):.6f} (no unit)")
print("Matrix tests, metal-insulator (dimensionless results):")
for u, gap, gm, gf, numeric, formula in matrix_rows:
    print(f"  hbar u = {u:.1f} eV, q d = {gap:.1f}")
    print(f"    metal g: matrix {gm:.6f}, formula {gf:.6f}")
    print(f"    log-det: matrix {numeric:.6f}, formula {formula:.6f}")
for name in pairs:
    energy = -A[name] / (12 * np.pi * gap_nm**2)
    energy_si = energy * const.e * 1e18 * 1e3
    stress_si = 2 * energy / gap_nm * const.e * 1e27 / 1e6
    print(f"{name}: A = {A[name]:.6f} eV = {A[name] * const.e:.4e} J")
    print(f"  A from coupled modes = {mode_A[name]:.6f} eV")
    print(f"  E/S = {energy_si:.4f} mJ/m^2, stress = {stress_si:.4f} MPa")
for name, terms in (("metal-metal", series_metal),
                    ("insulator-insulator", series_insulator)):
    print(f"{name} series: first term {terms[0]:.6f} eV, "
          f"second {terms[1]:.6f} eV")
    print(f"  first term / full A = {terms[0] / terms.sum():.5f} (no unit)")
print(f"Geometric mean of the two like-pair A = {geometric_mean:.6f} eV")
print(f"Insulator A with g -> (eps-1)/2, first power = {linear_A:.5f} eV")
print(f"  ratio to full A = {linear_A / A['insulator-insulator']:.4f} "
      "(no unit)")
print(f"Dilute test: n alpha0 = {n_alpha:.1e} (no unit)")
print(f"  oscillator hbar w0 = {w0:.1f} eV, "
      f"C6/alpha0^2 = {c6_reduced:.5f} eV")
print(f"  Lifshitz A / pairwise A = {dilute_ratio:.6f} (no unit)")
print("verified")
```

Output:

```
Metal: hbar w0 = 0.0 eV, hbar wp = 10.0 eV
Insulator: hbar w0 = 10.0 eV, hbar wp = 20.0 eV
Insulator static eps = 5.0000 (no unit)
Insulator static g = 0.666667 (no unit)
Gap d = 1.0 nm
metal: hbar ws = 7.07107 eV, c/ws = 27.91 nm
insulator: hbar ws = 17.32051 eV, c/ws = 11.39 nm
Metal, free electrons: vF/wp = 0.0983 nm
Sample frequency hbar u = 10.0 eV
  eps metal, insulator = 2.00000, 3.00000 (no unit)
  g metal, insulator = 0.333333, 0.500000 (no unit)
  g1 g2 = 0.166667, Li3(g1 g2) = 0.170324 (no unit)
Matrix tests, metal-insulator (dimensionless results):
  hbar u = 5.0 eV, q d = 0.5
    metal g: matrix 0.666676, formula 0.666667
    log-det: matrix -0.163613, formula -0.163608
  hbar u = 15.0 eV, q d = 0.3
    metal g: matrix 0.181825, formula 0.181818
    log-det: matrix -0.038757, formula -0.038754
metal-metal: A = 1.472229 eV = 2.3588e-19 J
  A from coupled modes = 1.472229 eV
  E/S = -6.2568 mJ/m^2, stress = -12.5137 MPa
insulator-insulator: A = 1.499740 eV = 2.4028e-19 J
  A from coupled modes = 1.499740 eV
  E/S = -6.3738 mJ/m^2, stress = -12.7475 MPa
metal-insulator: A = 1.331433 eV = 2.1332e-19 J
  A from coupled modes = 1.331433 eV
  E/S = -5.6585 mJ/m^2, stress = -11.3169 MPa
metal-metal series: first term 1.325825 eV, second 0.103580 eV
  first term / full A = 0.90056 (no unit)
insulator-insulator series: first term 1.443376 eV, second 0.050117 eV
  first term / full A = 0.96242 (no unit)
Geometric mean of the two like-pair A = 1.485921 eV
Insulator A with g -> (eps-1)/2, first power = 7.50000 eV
  ratio to full A = 5.0009 (no unit)
Dilute test: n alpha0 = 1.0e-04 (no unit)
  oscillator hbar w0 = 10.0 eV, C6/alpha0^2 = 7.50070 eV
  Lifshitz A / pairwise A = 0.998965 (no unit)
verified
```
